# Bloch–Grüneisen resistivity: two derivations

**Result.** With $x=\Theta/T$, the phonon resistivity of the model below, for an electron distribution that moves rigidly, is

$$\rho=4R\left(\frac{T}{\Theta}\right)^5J_5(x),\qquad J_5(x)=\int_0^x\frac{z^5\,dz}{(e^z-1)(1-e^{-z})},$$

with the limits

$$\rho\simeq R\frac{T}{\Theta}\left[1-\frac{x^2}{18}+\frac{x^4}{480}\right]\ (x\ll1),\qquad \rho\simeq480\,\zeta(5)\,R\left(\frac{T}{\Theta}\right)^5\ (x\gg1).$$

## Common model

I take free electrons of mass $m$, charge $-e$ and density $n$, two spins per state, with $k_BT\ll\varepsilon_F$. Longitudinal Debye phonons have $\omega_q=sq$ up to $q_D$, with $\hbar sq_D=k_B\Theta$ and $s\ll v_F$. They stay in equilibrium with the lattice at rest, so $N_q=1/(e^z-1)$ with $z=\hbar\omega_q/k_BT$.

An electron sees the potential $U(\mathbf r)=\sum_{\mathbf q}g_{\mathbf q}(a_{\mathbf q}+a^\dagger_{-\mathbf q})e^{i\mathbf q\cdot\mathbf r}$. I take it as a constant $C$ times the lattice dilatation. For mass density $\rho_m$ and volume $V$ this means

$$|g_q|^2=\frac{C^2\hbar q^2}{2\rho_mV\omega_q}.$$

Scattering is normal: $\mathbf k'=\mathbf k\pm\mathbf q$, without a reciprocal lattice vector. With one electron per atom and one atom per cell, $q_D^3=6\pi^2n$ and $k_F^3=3\pi^2n$. Hence $q_D/2k_F=2^{-2/3}$, or 0.630, and every phonon can connect two points of the Fermi sphere.

I define the resistivity scale

$$R=\frac{m^2C^2q_D^6}{48\pi^3\hbar\,\rho_m n^2e^2k_B\Theta}.$$

## Route 1: momentum balance of the Boltzmann equation

I use a Fermi distribution displaced by a drift velocity $\mathbf u\parallel x$, to first order in $u$:

$$f_{\mathbf k}=f^0+\phi_{\mathbf k}\left(-\frac{\partial f^0}{\partial\varepsilon}\right),\qquad \phi_{\mathbf k}=\hbar\mathbf k\cdot\mathbf u.$$

The current density is $-neu$. In the steady state the field supplies the momentum that collisions remove, so the loss per unit volume and time is $-neE=\rho n^2e^2u$.

Next I pair the absorption $\mathbf k\to\mathbf k'=\mathbf k+\mathbf q$ with its reverse, emission. Their rates cancel in equilibrium. To first order in $u$ the net forward rate is

$$\frac{2\pi}{\hbar}|g_q|^2N_qf^0_{\mathbf k}(1-f^0_{\mathbf k'})\,\delta(\varepsilon_{\mathbf k'}-\varepsilon_{\mathbf k}-\hbar\omega_q)\,\frac{\phi_{\mathbf k}-\phi_{\mathbf k'}}{k_BT}.$$

Here $\phi_{\mathbf k}-\phi_{\mathbf k'}=-\hbar q_xu$, and each net event gives the electrons momentum $\hbar q_x$. The loss is therefore positive:

$$\rho n^2e^2V=\frac{2\pi\hbar}{k_BT}\sum_{\mathbf q}q_x^2|g_q|^2N_q\;2\sum_{\mathbf k}f^0_{\mathbf k}(1-f^0_{\mathbf k'})\,\delta(\varepsilon_{\mathbf k'}-\varepsilon_{\mathbf k}-\hbar\omega_q).$$

For the electron sum I use energy and angle. The density of states per volume is $mk/\pi^2\hbar^2$. The angular average of the delta function is $m/(2\hbar^2kq)$, because its zero lies inside the allowed range of angles. The factor $k$ cancels. The energy integral is

$$\int f^0(\varepsilon)\,[1-f^0(\varepsilon+\hbar\omega_q)]\,d\varepsilon=\frac{\hbar\omega_q}{1-e^{-z}}=\hbar\omega_q(N_q+1).$$

The electron sum, with its factor 2, is then $Vm^2\omega_q(N_q+1)/(2\pi^2\hbar^3q)$, which gives

$$\rho=\frac{m^2}{\pi\hbar^2n^2e^2k_BT}\sum_{\mathbf q}\frac{q_x^2}{q}|g_q|^2\omega_qN_q(N_q+1).$$

Averaging over directions replaces $q_x^2$ by $q^2/3$. With the coupling inserted,

$$\rho=\frac{m^2C^2}{12\pi^3\hbar\rho_mn^2e^2k_BT}\int_0^{q_D}q^5N_q(N_q+1)\,dq.$$

I substitute $q=q_Dz/x$ and use $N_q(N_q+1)=1/[(e^z-1)(1-e^{-z})]$. The integral becomes $q_D^6x^{-6}J_5(x)$. Since $1/k_BT=x/k_B\Theta$, the result is $\rho=4Rx^{-5}J_5(x)$.

**Limits.** For small $z$ the kernel is

$$\frac{1}{4\sinh^2(z/2)}=\frac1{z^2}-\frac1{12}+\frac{z^2}{240}-\dots$$

Term by term, $J_5=x^4/4-x^6/72+x^8/1920-\dots$, and multiplication by $4Rx^{-5}$ gives the high-temperature form.

For $x\to\infty$ I expand the kernel as $\sum_{l\ge1}l\,e^{-lz}$:

$$J_5(\infty)=\sum_{l=1}^\infty l\,\frac{5!}{l^6}=120\,\zeta(5).$$

This is 124.4, so the coefficient of $R(T/\Theta)^5$ is 497.7.

## Route 2: thermal noise of the force

Here I use no collision integral and no displaced distribution. A field $E_0\cos\Omega t$ along $x$ acts on the electrons. Without phonons it moves all of them by the same $\xi(t)$, of amplitude $\xi_0=eE_0/m\Omega^2$. In coordinates that follow this motion, the phonon potential becomes $U(\mathbf r_j+\boldsymbol\xi)$. Its part linear in $\xi$ is $-\xi(t)F$, where $F=-\sum_j\partial_xU(\mathbf r_j)$ is the total force of the phonons on the electrons.

Let $S_F(\omega)=\int dt\,e^{i\omega t}\langle F(t)F(0)\rangle$, taken in the uncoupled equilibrium system, with positive $\omega$ for absorbed energy. The golden rule gives the mean absorbed power

$$P=\hbar\Omega\,\frac{\xi_0^2}{4\hbar^2}\,[S_F(\Omega)-S_F(-\Omega)].$$

Detailed balance, $S_F(-\Omega)=e^{-\hbar\Omega/k_BT}S_F(\Omega)$, turns this for $\Omega\to0$ into $P=\Omega^2\xi_0^2S_F(0)/4k_BT$. The current amplitude is $ne\Omega\xi_0$, so the Joule heat is $P=V\rho(ne\Omega\xi_0)^2/2$. Equating the two,

$$\rho=\frac{S_F(0)}{2k_BT\,V n^2e^2}.$$

The force contains products of phonon amplitudes and electron density waves $n_{\mathbf q}=\sum_je^{i\mathbf q\cdot\mathbf r_j}$. These two factors are uncorrelated at this order. With $S_n$ the spectrum of $n_{\mathbf q}$, energy conservation at zero total frequency leaves

$$S_F(0)=\sum_{\mathbf q}q_x^2|g_q|^2\,[(N_q+1)S_n(q,-\omega_q)+N_qS_n(q,\omega_q)].$$

The fluctuation–dissipation theorem gives $S_n(q,\omega)=2\hbar\chi''(q,\omega)/(1-e^{-\hbar\omega/k_BT})$, with

$$\chi''(q,\omega)=2\pi\sum_{\mathbf k}(f^0_{\mathbf k}-f^0_{\mathbf k+\mathbf q})\,\delta(\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}-\hbar\omega).$$

I evaluate this by slicing $\mathbf k$-space perpendicular to $\mathbf q$. The delta function selects the slice $k_\parallel=-q/2+m\omega/\hbar q$, with weight $m/\hbar^2q$. Let $a=\hbar^2k_\parallel^2/2m$. On the slice,

$$\int d^2k_\perp\,(f^0_{\mathbf k}-f^0_{\mathbf k+\mathbf q})=\frac{2\pi m}{\hbar^2}\int_a^{a+\hbar\omega}f^0(\varepsilon)\,d\varepsilon=\frac{2\pi m\omega}{\hbar}.$$

The last step uses $f^0=1$, since the interval lies below $\varepsilon_F$ by many $k_BT$. Thus $\chi''=Vm^2\omega/(2\pi\hbar^3q)$.

The two terms in the bracket of $S_F(0)$ are equal, and together they are $4\hbar\chi''N_q(N_q+1)$. This is where the kernel comes from: one Bose factor belongs to the phonon, the other to the electron noise. Since $N_q(N_q+1)=-dN/dz$ with $N(z)=1/(e^z-1)$, I write the mode sum as an integral over $z$:

$$\rho=\frac{m^2}{\pi\hbar^2n^2e^2k_BT}\cdot\frac{C^2\hbar}{12\pi^2\rho_m}\left(\frac{q_D}{x}\right)^6\int_0^xz^5\left(-\frac{dN}{dz}\right)dz=4R\,x^{-5}J_5(x).$$

**Limits.** Integration by parts gives

$$J_5(x)=-\frac{x^5}{e^x-1}+5\int_0^x\frac{z^4\,dz}{e^z-1}.$$

For $x\to\infty$ the boundary term vanishes and the integral is $\Gamma(5)\zeta(5)$, so $J_5(\infty)=5\cdot24\,\zeta(5)=120\,\zeta(5)$.

For small $x$ I insert $z/(e^z-1)=1-z/2+z^2/12-z^4/720+\dots$ in both terms. The coefficients are

- $x^4$: $-1+5/4=1/4$
- $x^5$: $1/2-1/2=0$
- $x^6$: $-1/12+5/72=-1/72$
- $x^8$: $1/720-5/(8\cdot720)=1/1920$

Multiplication by $4Rx^{-5}$ again gives the bracket $1-x^2/18+x^4/480$.

## What each route assumes

Both routes rest on the common model: a spherical degenerate Fermi surface, equilibrium Debye phonons, a constant $C$, normal processes and second order in the coupling.

| | Route 1 | Route 2 |
|---|---|---|
| Electron state | displaced Fermi distribution | equilibrium, with a uniform oscillation |
| Field | static | oscillating, then $\Omega\to0$ |
| Added premise | the momentum moment of the Boltzmann equation fixes $u$ | the coupling is expanded before $\Omega\to0$, and the value reached is taken as the static resistivity |
| Source of friction | net rate of paired collisions | zero-frequency force noise |

Route 1 does not solve the Boltzmann equation at each energy, because the form of $\phi_{\mathbf k}$ is prescribed. Route 2 prescribes the same rigid motion through $\xi(t)$.

## Copper, 20 K to 300 K

I set $\Theta$ to the compiled Debye temperature of copper, 343 K (listed by Wikipedia, temperature not stated). The ratios $\rho/R$ below follow from the result above with this $\Theta$. The high-temperature series converges for $x<2\pi$, and a dash marks temperatures outside that range.

| $T$ (K) | full $\rho/R$ | $T^5$ law | three-term series |
|---|---|---|---|
| 20 | 3.35 × 10⁻⁴ | 3.35 × 10⁻⁴ | – |
| 50 | 0.0227 | 0.0328 | – |
| 100 | 0.162 | 1.05 | 0.185 |
| 200 | 0.497 | 33.5 | 0.498 |
| 300 | 0.814 | 255 | 0.814 |

At 20 K the $T^5$ law lies 0.058 % above the full integral. At 300 K the three-term series lies 0.015 % above it. Between these two temperatures the full $\rho$ changes by a factor of 2430, and $R$ cancels from that factor.